# How disorder prepays electron self-trapping: a lattice model for amorphous HfO2

**Q:** Extra electrons seem to get stuck more easily in amorphous hafnia than in the crystal, even without vacancies. What must an electron pay to get stuck in a perfect lattice?

**A:** It must give up the energy it gains by spreading out. Take one electron in a single band on a simple cubic lattice of Hf-like sites, with hopping energy $t>0$:

$$H_{\rm hop}=-t\sum_{\langle ij\rangle}\left(|i\rangle\langle j|+|j\rangle\langle i|\right).$$

The uniform state has six neighbours in phase and energy $-6t$, the band edge. An electron held on one site has no hopping energy. For a general state $\psi$ the localization cost is

$$K=\langle\psi|H_{\rm hop}|\psi\rangle+6t\ \ge 0 .$$

The lattice can repay this. Let the ions around site $i$ move so as to lower its energy by $u_i$, at an elastic price $u_i^2/4\lambda$. With $n_i=|\psi_i|^2$ and undistorted site energies $e_i$,

$$E=\langle H_{\rm hop}\rangle+\sum_i e_in_i-\sum_i u_in_i+\sum_i\frac{u_i^2}{4\lambda}.$$

The ions are classical here. Setting $\partial E/\partial u_i=-n_i+u_i/2\lambda=0$ gives $u_i=2\lambda n_i$. The last two terms then become $-2\lambda\sum n_i^2+\lambda\sum n_i^2=-\lambda\sum n_i^2$. So $\lambda$ is the energy released when the electron sits wholly on one site. For a spread-out state this term is $-\lambda/N$ on $N$ sites, which vanishes in a large crystal.

**Q:** Where does disorder enter?

**A:** Start with one precursor: a site whose energy lies $\Delta$ below the others before any relaxation. Long Hf–O bonds or low coordination could produce one. Put $e_0=-\Delta$ and measure the trap depth $S$ downward from the band edge, $S=-6t-E$:

$$S(\Delta)=\max_\psi\left[\lambda\sum_i n_i^2+\Delta\,n_0-K\right].$$

The maximum is taken over states with more than half their weight on site 0, and I assume that it lies inside that range. The term $\Delta n_0$ is paid by the frozen disorder, so the lattice has to cover only $K-\Delta n_0$.

**Q:** But the wavefunction changes when the site gets deeper. Might $K$ rise and eat the advantage?

**A:** It rises a little, but the net gain is bounded on both sides. Let $\psi_0$ be the best state for the crystal and $\psi_\Delta$ the best for the precursor. Using $\psi_0$ as a trial state at the precursor gives

$$S(\Delta)\ge S(0)+\Delta\,n_0(0),$$

because only the $\Delta$ term has changed. Using $\psi_\Delta$ as a trial state in the crystal gives $S(0)\ge S(\Delta)-\Delta\,n_0(\Delta)$. Together,

$$n_0(0)\,\Delta\le S(\Delta)-S(0)\le n_0(\Delta)\,\Delta .$$

The gain is therefore nearly all of $\Delta$ whenever $n_0(0)$, the weight on the central site in the crystal, is close to one.

**Q:** Can you put in numbers?

**A:** I take round values: $t=0.25$ eV, $\lambda=1.5$ eV and $\Delta=0.6$ eV, with $t$ and $\lambda$ the same in both cases. The self-consistent states give, in eV:

| | crystal | precursor |
|---|---|---|
| lattice gain $\lambda\sum n_i^2$ | 1.353 | 1.405 |
| prepaid $\Delta n_0$ | 0 | 0.581 |
| cost $K$ | 1.221 | 1.278 |
| depth $S$ | 0.132 | 0.707 |

In the crystal two large numbers nearly cancel: $1.353-1.221=0.132$ eV. At the precursor disorder pays 45% of $K$. The gain in depth is 0.576 eV, between the bounds of 0.570 and 0.581 eV. The crystal does self-trap in this model, but marginally.

**Q:** Is there a formula I can use without a computer?

**A:** Yes, for $\lambda\gg t$. Let each of the six neighbours carry a small amplitude $a$, so $n_0=1-6a^2$. To order $a^2$, $\sum n_i^2\simeq1-12a^2$. The six bonds give $\langle H_{\rm hop}\rangle\simeq-12ta$, hence $K\simeq6t-12ta$. Then

$$S\simeq\lambda+\Delta-6t+12ta-6(2\lambda+\Delta)a^2 .$$

The derivative in $a$ vanishes at $a=t/(2\lambda+\Delta)$, which gives

$$S\simeq\lambda+\Delta-6t+\frac{6t^2}{2\lambda+\Delta}.$$

For the crystal this is $1.5-1.5+0.375/3.0=0.125$ eV, and for the precursor $0.6+0.375/3.6=0.704$ eV. Both lie within 0.01 eV of the full results.

**Q:** How strong must the lattice coupling be for trapping to win at all?

**A:** The threshold is where $S=0$. It falls from $\lambda=1.352$ eV in the crystal to 0.687 eV at the precursor.

The fall, 0.665 eV, exceeds $\Delta$ for a simple reason. At the maximum, first-order changes of $\psi$ do not alter $S$, so $dS=\sum n_i^2\,d\lambda+n_0\,d\Delta$. Holding $S=0$ gives $d\lambda/d\Delta=-n_0/\sum n_i^2$. Since $n_0$ is the largest weight, $\sum n_i^2\le n_0\sum n_i=n_0$, so the slope is at least one in size.

**Q:** If the precursor is 0.6 eV deep, isn't it simply a trap already, with no need for self-trapping?

**A:** Not in three dimensions. Consider a rigid site well of depth $V$ that binds a state at $E=-6t-B$. The wave equation is $(H_{\rm hop}-E)\psi=V\psi_0|0\rangle$. Applying the inverse operator and taking the component on site 0 gives $1=Vp(B)$, with

$$p(B)=\langle0|(H_{\rm hop}-E)^{-1}|0\rangle=\int_0^\infty e^{Es}\,\langle0|e^{-H_{\rm hop}s}|0\rangle\,ds .$$

The three directions factorize. Each contributes $\frac1{2\pi}\int_{-\pi}^{\pi}e^{2ts\cos k}dk=I_0(2ts)$, a modified Bessel function, so

$$p(B)=\int_0^\infty e^{-Bs}\left[e^{-2ts}I_0(2ts)\right]^3ds .$$

The bracket cubed falls as $s^{-3/2}$, so $p(0)$ is finite; here it is 1.011 eV$^{-1}$. As $p$ decreases with $B$, a bound state needs

$$V>V_c=\frac1{p(0)}=0.989\ \text{eV}.$$

An isolated precursor of 0.6 eV binds nothing while the ions are frozen. Disorder pays part of the bill and relaxation completes it. This is why "prepaid" is a fair word below $V_c$. Above $V_c$ the site is a trap before the ions move, and relaxation deepens it.

**Q:** "More easily" suggests speed as well as depth. Is there a barrier?

**A:** Yes. Distort only the precursor site by $u$. The energy relative to a free electron is

$$W(u)=\frac{u^2}{4\lambda}-B(\Delta+u),$$

where $B(V)$ is the binding energy of a well of depth $V$, zero for $V\le V_c$. Until $u$ reaches $V_c-\Delta$ the lattice spends energy and receives nothing, so this route costs at least $(V_c-\Delta)^2/4\lambda$. That is $0.989^2/6=0.163$ eV in the crystal and $0.389^2/6=0.025$ eV at the precursor.

The full maxima along the route are 0.178 and 0.027 eV. They are upper bounds on the lowest pass, since other distortions may be cheaper. Letting the six neighbours distort too gives estimates of 0.169 and 0.025 eV.

The ordering does not depend on the route. For every distortion, lowering one site cannot raise the electron's lowest energy, while the band edge stays put for $\Delta<V_c$. Hence no pass becomes higher. With $kT=0.026$ eV at 300 K, the precursor barrier is about $kT$ and the crystal barrier several times larger.

These heights assume that the electron follows slow ions. At the top of the single-site route it is bound by only about 0.02 eV in the crystal and 0.002 eV at the precursor, less than a typical phonon energy of 0.05 eV. It may then fail to follow, so the barriers are a guide to the energy landscape and do not give capture rates.

**Q:** A glass has no single special site. Every site is different, and half of them must be worse.

**A:** They are, and bad sites do not help. A raised site traps less deeply than the crystal, and beyond about 0.14 eV ($0.132/0.95$) its trapped state lies above the band edge and is only metastable. That state survives up to about 0.75 eV. On a site 0.8 eV above its surroundings, an electron placed there leaves as the system relaxes; the remaining weight is 0.0003. Disorder also lowers the energy of the free electron, which is the reference for $S$.

To second order, for independent site energies of zero mean and spread $\sigma$, each plane wave at energy $E_k$ mixes into the uniform state with mean square matrix element $\sigma^2/N$. The edge therefore falls by

$$\frac{\sigma^2}{N}\sum_{k\ne0}\frac1{E_k+6t}\simeq\sigma^2p(0).$$

I took 1000 sites with Gaussian energies and $\sigma=0.2$ eV. The formula, with the sample's own variance, gives 0.039 eV; diagonalization gives 0.037 eV. In a very large sample, rare clusters of low sites would bind states below this edge; the reference for $S$ is the spread-out state, not those.

A site beats the crystal when its prepayment exceeds this loss: $0.95\,\Delta>0.037$ eV, or $\Delta>0.039$ eV. That holds for 41% of the sites. The lowest site, at $-0.642$ eV, traps by 0.712 eV. For 20 sites relaxed in the full disorder, the single-precursor curve minus the edge shift was tested against the direct result; the largest difference was 0.008 eV.

Deep precursors are scarce. A fraction 0.00135 of sites lies at or below $-3\sigma=-0.6$ eV, one in about 740. At a site spacing of 0.35 nm each has on average a cube of side $740^{1/3}\times0.35\approx3$ nm to itself. If they are placed at random, the nearest other one is closer, about 1.8 nm away on average.

**Q:** How do you know that the favourable sites are the cause, and not disorder in general?

**A:** Remove them. In the same sample I raised every below-average energy to the average and recentred the energies, keeping $t$ and $\lambda$ fixed. This also narrows the spread, but the unfavourable scatter remains. About half the sites then tie for the lowest energy, only $-0.077$ eV, and the one I relaxed traps by 0.193 eV. The extra depth over the crystal drops from 0.580 to 0.061 eV, so most of it came from the low-energy tail, though the narrower spread accounts for part of the drop.

**Q:** Couldn't the glass just be softer?

**A:** It could, and the model does not exclude that. Raising $\lambda$ by 10% deepens the crystal trap by 0.137 eV. The two mechanisms differ in strain energy, however. The elastic energy is $\sum u_i^2/4\lambda=\lambda\sum n_i^2$, which the precursor changes only from 1.353 to 1.405 eV.

To reach 0.707 eV by softness alone, the strong-coupling formula with $\Delta=0$ needs $\lambda\approx2.12$ eV, since $2.12-1.5+0.1875/2.12\approx0.71$. With $a=t/2\lambda\approx0.059$, $\sum n_i^2\approx0.96$ and the strain energy is about 2.0 eV. Comparing strain energies in atomistic calculations of trapped electrons would help to separate the two.

**Q:** How far should I trust this for a real hafnia film?

**A:** Trust the mechanism more than the numbers. The parameters are rough choices in the regime of the Hf 5d conduction band, not fits. Calculated intrinsic electron traps in amorphous HfO2 are roughly 1 eV deep, so 0.7 eV is a sensible size, but $\lambda$ and $\sigma$ were free to choose and this is no confirmation.

The largest omission that I can size is the long-range polar coupling. With a phonon energy $\hbar\omega=0.05$ eV, permittivities 4.5 and 20 (all rough) and band mass $\hbar^2/2ta^2=1.24$ electron masses, where $a$ is now the site spacing, the dimensionless coupling is $\alpha=(1/4.5-1/20)\sqrt{13.6\times1.24/0.05}=3.2$, where 13.6 eV is the Rydberg energy. The weak-coupling estimate $\alpha\hbar\omega$ lowers the free electron by 0.16 eV, more than the crystal's whole trap depth. The trapped electron gains polar energy too, part of it already in $\lambda$. Whether the perfect crystal traps is therefore beyond this model. The difference between precursor and crystal is safer, provided the polar terms are similar in both.

Two other corrections can be sized. The first is the zero-point motion of the ions. For the trapped electron it is small: softening of the on-site vibration lowers its energy by about 1.5 meV, and the remaining modes add roughly as much again. For the free electron it is not small. The mean elastic energy $\langle u^2\rangle/4\lambda=\hbar\omega/4$ gives $\langle u^2\rangle=\lambda\hbar\omega=0.075$ eV$^2$ on every site, which acts like disorder and lowers the edge by up to $\lambda\hbar\omega\,p(0)=0.076$ eV, or $\lambda\hbar\omega\,p(\hbar\omega)\approx0.065$ eV when the finite phonon energy is kept. The net effect makes the trap shallower by 0.06 to 0.07 eV, about half the crystal depth. It shifts the reference for crystal and precursor alike, so their difference is little changed. A field of 1 MV/cm drops 0.035 eV per site spacing, which matters for the crystal trap and much less for the precursor. The five d orbitals, the real network topology and the pairing of two electrons are left out and not sized.

**Q:** What would the extra 0.58 eV mean for retention?

**A:** In equilibrium at 300 K it raises the Boltzmann factor of the trapped state, relative to the band edge, by $e^{0.576/0.0259}$, about $5\times10^9$. The dwell time grows by less, because an escaping electron must also cross the barrier found above, and that barrier is lower at the precursor than in the crystal. With the estimates that include the neighbours, the climb is $0.132+0.169=0.301$ eV in the crystal and $0.707+0.025=0.732$ eV at the precursor. If escape is thermally activated over this barrier with equal prefactors, the dwell time grows by $e^{0.431/0.0259}$, about $2\times10^7$. Those are strong conditions: the electron may not follow the ions over the pass, and tunnelling to a nearby precursor or electrode would cut the dwell time short. The remaining digits are in the numerical output below.

## Computed values

```
hopping t = 0.25 eV; half bandwidth = 1.50 eV
lattice energy lambda = 1.50 eV
site-energy spread sigma = 0.20 eV
precursor depth Delta = 0.60 eV
fraction of sites at least this deep = 0.00135
crystal: site weight n0 = 0.9495
crystal: localization cost K = 1.221 eV
crystal: lattice gain = 1.353 eV
crystal: trap depth S = 0.132 eV
precursor: site weight n0 = 0.9677
precursor: localization cost K = 1.278 eV
precursor: prepaid part = 0.581 eV
precursor: prepaid share of K = 45.4 %
precursor: lattice gain = 1.405 eV
precursor: trap depth S = 0.707 eV
gain in depth = 0.5758 eV
lower bound on gain = 0.5697 eV
upper bound on gain = 0.5806 eV
unfavourable site: height = 0.80 eV
unfavourable site: weight left after relaxing = 0.0003
resolvent at band edge p(0) = 1.0109 1/eV
critical unrelaxed depth V_c = 0.989 eV
barrier, one site distorted: crystal = 0.1778 eV
barrier, one site distorted: precursor = 0.0272 eV
barrier, neighbours too: crystal = 0.1687 eV
barrier, neighbours too: precursor = 0.0252 eV
threshold lambda: crystal = 1.352 eV
threshold lambda: precursor = 0.687 eV
disordered sample: number of sites = 1000
sample: lowest site energy = -0.642 eV
sample: band-edge lowering = 0.0367 eV
second-order edge lowering = 0.0394 eV
free-state participation = 0.67 of sites
sample: polarons computed directly = 20
sample: deepest trap found = 0.712 eV
largest error of precursor curve = 0.0077 eV
sites trapping deeper than crystal = 41.2 %
control: lowest site energy = -0.077 eV
control, no low tail: trap depth = 0.193 eV
extra depth over crystal: sample = 0.580 eV
extra depth over crystal: control = 0.061 eV
temperature = 300 K; kT = 0.0259 eV
Boltzmann factor of the gain = 4.72e+09
10 % larger lambda deepens crystal trap by 0.137 eV
phonon energy (rough) = 0.050 eV
zero-point change, on-site mode = -1.49 meV
permittivities (rough) = 4.5 and 20
site spacing = 0.35 nm
band mass = 1.24 electron masses
polar coupling alpha = 3.17
polar lowering of free electron = 0.158 eV
field = 1.0 MV/cm
field drop per site spacing = 0.035 eV
```
